**Weibull slope crossover for two-cell breakdown columns**

The program tests the cumulative hazard $H=Nr(x-1+e^{-x})$ and the slope $\beta=x(1-e^{-x})/(x-1+e^{-x})$ for strong acceleration of the second defect. Here $N$ is the number of columns, $\lambda$ the defect rate of a fresh cell, $\mu=k\lambda$ the accelerated rate, $r=2/k$ and $x=\mu t$. It asserts that the full hazard, its bounds and its slope agree with a four-state master equation, and that the slope falls monotonically on the sampled grids. It also compares the reduced failure probability with a Monte Carlo simulation of 40,000 devices and the example's hazard with high-precision arithmetic. Further assertions cover as-grown defects, a spread of acceleration, a slowing defect clock and the tunnelling exponent. For the chosen SiO$_2$ example, the slope passes 3/2 at about 1860 s, when 9.8% of devices have failed, and is 1.08 at the 63% time. The output also shows that a larger area or a lower field moves the 63% point back towards slope 2.

## Numerical check

```python
"""
Breakdown of an oxide made of N independent two-cell columns.
lam : defect rate of each cell in a fresh column
mu  : rate of the remaining cell after the first defect, mu = k*lam
a = 2*lam, r = a/mu = 2/k, x = mu*t, H = -ln(1-F) = cumulative hazard
Result under test: the Weibull slope beta = dlnH/dlnt falls from 2 to 1;
for k >> 1, H = N*r*(x-1+exp(-x)) and
beta = x*(1-exp(-x))/(x-1+exp(-x)).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def growth(x):
    return x + np.expm1(-x)


def slope_reduced(x):
    return -x * np.expm1(-x) / growth(x)


def column_hazard_over_mu(x, r):
    y = (1 - r) * x
    return -r * np.expm1(-y) / (1 - r * np.exp(-y))


def column_H(x, r):
    y = (1 - r) * x
    return r * x + np.log1p(-r) - np.log1p(-r * np.exp(-y))


def slope_full(x, r):
    return x * column_hazard_over_mu(x, r) / column_H(x, r)


def master(x, k, preset=0.0):
    """Cell states 00, 10, 01, 11; time unit 1/mu. Returns H and h/mu."""
    lam = 1.0 / k
    Q = np.array([[-2 * lam, lam, lam, 0], [0, -1, 0, 1],
                  [0, 0, -1, 1], [0, 0, 0, 0]], dtype=float)
    start = np.array([1 - preset, preset / 2, preset / 2, 0])
    p = start @ expm(Q * x)
    return -np.log1p(-p[3]), (p[1] + p[2]) / (p[0] + p[1] + p[2])


# Closed forms, slope and hazard bounds against the master equation
for k in (3.0, 10.0, 1000.0):
    r = 2 / k
    for x in (0.1, 0.7, 2.0, 6.0, 30.0):
        H, h = master(x, k)
        assert abs(column_H(x, r) / H - 1) < 1e-8
        assert abs(column_hazard_over_mu(x, r) / h - 1) < 1e-8
        d = 1e-3
        numeric = np.log(master(x * np.exp(d), k)[0]
                         / master(x * np.exp(-d), k)[0]) / (2 * d)
        assert abs(numeric - slope_full(x, r)) < 1e-5
        assert h <= -r * np.expm1(-x) + 1e-12
        assert h >= -r * np.expm1(-(1 - r) * x) - 1e-12
        ratio = numeric / slope_reduced(x)
        assert 1 - r - 1e-5 < ratio < 1 / (1 - r) + 1e-5

# Monotone fall of the slope, and its two limits
grid = np.geomspace(0.02, 50, 200)
for r in (0.01, 0.3, 0.9):
    assert np.all(np.diff(slope_full(grid, r)) < 0)
    assert abs(slope_full(1e-3, r) - 2) < 2e-3
    assert abs(slope_full(1e5, r) - 1) < 1e-3
assert abs((2 - slope_reduced(0.01)) / 0.01 - 1 / 3) < 1e-3
assert abs(slope_reduced(30.0) - 30 / 29) < 1e-8

# Monte Carlo of whole devices, built from individual cell times
rng = np.random.default_rng(12)
mc_N, mc_k, mc_devices = 200, 1000.0, 40000
fail = []
for _ in range(10):
    shape = (mc_devices // 10, mc_N)
    first = np.minimum(rng.exponential(mc_k, shape),
                       rng.exponential(mc_k, shape))
    fail.append((first + rng.exponential(1.0, shape)).min(axis=1))
fail = np.concatenate(fail)
mc_rows = []
for x in (0.3, 1.0, 2.0, 6.0):
    F_mc = np.mean(fail < x)
    F_th = -np.expm1(-mc_N * 2 / mc_k * growth(x))
    sigma = np.sqrt(F_th * (1 - F_th) / mc_devices)
    # statistical error plus the relative model error bound 2/k
    assert abs(F_mc - F_th) < 4.5 * sigma + F_th * 2 / mc_k
    mc_rows.append((x, F_mc, F_th))

# Worked example: rough values for a thin SiO2 gate film
thickness, cell = 1.6, 0.8              # nm
area = 0.1                              # um^2
field, T = 10.0, 398.0                  # MV/cm, K
dipole = 1.3                            # e nm, effective bond dipole
share = 0.4                             # relative field rise
lam = 3e-10                             # 1/s
kB_eV = const.k / const.e
N = area * 1e6 / cell**2


def acceleration(E, temp):
    return np.exp(dipole * 0.1 * E * share / (kB_eV * temp))


gamma = dipole * 0.1 / (kB_eV * T)      # cm/MV
k = acceleration(field, T)
mu = k * lam
half = N * 2 / k


def x_at_H(H, half_finished):
    return brentq(lambda x: half_finished * growth(x) - H, 1e-5, 1e7,
                  xtol=1e-13)


x_mid = brentq(lambda x: slope_reduced(x) - 1.5, 0.1, 20)
x63 = x_at_H(1.0, half)
x_ppm = x_at_H(-np.log1p(-1e-6), half)
t63, t_ppm = x63 / mu, x_ppm / mu
t_ppm_line = t63 * -np.log1p(-1e-6)

# High-precision survival of a column with the example's own rates
mp.mp.dps = 50
worst = 0.0
for x in (x_ppm, 0.3, x_mid, x63):
    aa, mm, tt = mp.mpf(2 * lam), mp.mpf(mu), mp.mpf(x) / mp.mpf(mu)
    S = (mm * mp.exp(-aa * tt) - aa * mp.exp(-mm * tt)) / (mm - aa)
    red = aa / mm * (mm * tt - 1 + mp.exp(-mm * tt))
    worst = max(worst, float(abs(red / (-mp.log(S)) - 1)))
assert worst < 1.01 * 2 / k

# Control without acceleration: slope at the 63% time


def H_plain(u):
    return -N * np.log1p(-np.expm1(-u)**2)


u63 = brentq(lambda u: H_plain(u) - 1, 1e-6, 1)
slope_plain = np.log(H_plain(u63 * 1.001) / H_plain(u63 / 1.001)) \
    / (2 * np.log(1.001))
assert slope_plain > 1.99

# Larger area and lower field
slope_big = slope_reduced(x_at_H(1.0, 100 * half))
use_field = 6.0
k_use = acceleration(use_field, T)
half_use = 2 * N / k_use
slope_use = slope_reduced(x_at_H(1.0, half_use))
assert slope_reduced(x63) < slope_big < slope_plain

# As-grown defects: extra hazard n0*(1-exp(-x))
for x in (0.2, 2.0, 8.0):
    H, _ = master(x, 1e4, preset=1e-4)
    extra = -1e-4 * np.expm1(-x) + 2e-4 * growth(x)
    assert abs(H / extra - 1) < 1e-3
n0_equal = half * growth(x_mid) / -np.expm1(-x_mid)
area_cm2 = area * 1e-8
grown_density = 1e6                     # 1/cm^2
n0 = grown_density * area_cm2
x_grown = brentq(lambda x: half * growth(x) + n0 * np.expm1(-x),
                 1e-4, 50)
F_ppm_grown = -np.expm1(-half * growth(x_ppm) + n0 * np.expm1(-x_ppm))

# Spread of the field share gives a normal spread of ln(mu)
share_sd = 0.02
sig = gamma * field * share_sd
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
factors = np.exp(sig * nodes)


def H_spread(x):
    return np.sum(weights * growth(x * factors) / factors)


def slope_spread(x):
    return x * np.sum(-weights * np.expm1(-x * factors)) / H_spread(x)


early_gain = H_spread(1e-3) / growth(1e-3)
assert abs(early_gain / np.exp(sig**2 / 2) - 1) < 5e-3


def width(slope):
    xs = [brentq(lambda x: slope(x) - b, 1e-2, 1e3) for b in (1.2, 1.8)]
    return xs[0] / xs[1]


width0, width1 = width(slope_reduced), width(slope_spread)
assert width1 > width0

# Sublinear generation: both rates run on the clock t**alpha
alpha = 0.7


def p_clock(t):
    return quad(lambda s: -alpha * np.expm1(-(t**alpha - s**alpha)),
                0, t, weight='alg', wvar=(alpha - 1, 0))[0]


for t in (0.05, 1.0, 20.0):
    num = np.log(p_clock(t * 1.01) / p_clock(t / 1.01)) \
        / (2 * np.log(1.01))
    assert abs(num - alpha * slope_reduced(t**alpha)) < 1e-4

# Power law of voltage instead of the exponential field law
power = 40
k_power = (1 + share)**power
half_power = 2 * N / k_power
F_mid_power = -np.expm1(-half_power * growth(x_mid))

# Direct tunnelling: WKB exponent and order of magnitude of the current
barrier, mass_ratio, series_R = 3.1, 0.4, 1000.0   # eV, m0, ohm
volt = field * 0.1 * thickness


def wkb(phi):
    pre = 2 * np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar
    return pre * 1e-9 * quad(
        lambda z: np.sqrt(phi - field * 0.1 * z), 0, thickness)[0]


closed = 4 * np.sqrt(2 * mass_ratio * const.m_e * const.e) \
    / (3 * const.hbar * field * 1e8) \
    * (barrier**1.5 - (barrier - volt)**1.5)
assert abs(wkb(barrier) / closed - 1) < 1e-8
decay = (wkb(barrier + 1e-3) - wkb(barrier - 1e-3)) / 2e-3   # 1/eV
J = 4 * np.pi * const.e * const.m_e / const.h**3 \
    * (const.e / decay)**2 * np.exp(-wkb(barrier)) * 1e-4    # A/cm^2
drop = J * area_cm2 * series_R
rate_loss = 1 - np.exp(-gamma * field * drop / volt)

F_mid = -np.expm1(-half * growth(x_mid))
print(f"film {thickness} nm, cell {cell} nm, area {area} um^2")
print(f"field {field} MV/cm, voltage {volt:.2f} V, T {T} K")
print(f"dipole {dipole} e nm, field rise {share}, lam {lam:.1e} 1/s")
print(f"columns N = {N:.0f}")
print(f"field acceleration = {gamma:.3f} cm/MV")
print(f"field after first defect = {field*(1+share):.1f} MV/cm")
print(f"k = {k:.3e}, r = 2/k = {2/k:.3e}")
print(f"mu = {mu:.3e} 1/s, 1/mu = {1/mu:.1f} s")
print(f"half-finished columns N*r = {half:.4f}")
print(f"slope 3/2 at x = {x_mid:.4f}, t = {x_mid/mu:.0f} s")
print(f"F at slope 3/2 = {100*F_mid:.2f} %")
print(f"asymptotes meet at t = {2/mu:.0f} s,"
      f" slope there {slope_reduced(2.0):.3f}")
print("x, t in s, F in %, slope:")
for x in (0.01, 0.1, 0.5, 1.0, 2.0, 5.0, 20.0):
    F = -100 * np.expm1(-half * growth(x))
    print(f"  {x:5.2f} {x/mu:9.1f} {F:10.3e} {slope_reduced(x):.4f}")
print(f"63% time: x = {x63:.3f}, t = {t63:.0f} s = {t63/3600:.2f} h")
print(f"slope at 63% time = {slope_reduced(x63):.4f}")
print(f"1 ppm time = {t_ppm:.3f} s")
print(f"1 ppm time by slope-1 line from 63% = {t_ppm_line:.5f} s")
print(f"ratio of the two = {t_ppm/t_ppm_line:.0f}")
print(f"largest relative error of reduced H = {worst:.2e}")
print(f"no acceleration: slope at 63% time = {slope_plain:.4f}")
print(f"area {100*area:.0f} um^2: N*r = {100*half:.2f},"
      f" slope at 63% = {slope_big:.3f}")
print(f"field {use_field} MV/cm: k = {k_use:.3e}, N*r = {half_use:.2f}")
print(f"  slope at 63% time = {slope_use:.3f}")
print("Monte Carlo N=200, k=1000: x, F simulated, F formula:")
for row in mc_rows:
    print(f"  {row[0]:.1f} {row[1]:.4f} {row[2]:.4f}")
print("neglected effects:")
print(f"as-grown density equal to model hazard at slope 3/2:"
      f" {n0_equal/area_cm2:.2e} 1/cm^2")
print(f"as-grown {grown_density:.0e} 1/cm^2 dominates before"
      f" {x_grown/mu:.1f} s")
print(f"  F at the model's 1 ppm time becomes {1e6*F_ppm_grown:.2f} ppm")
print(f"field-rise spread {share_sd}: sd of ln(mu) = {sig:.3f}")
print(f"  early hazard times {np.exp(sig**2/2):.3f},"
      f" slope at old midpoint {slope_spread(x_mid):.3f}")
print(f"  t(slope 1.2)/t(slope 1.8): {width0:.2f} -> {width1:.2f}")
print(f"nine accelerated cells: midpoint at {x_mid/(9*mu):.0f} s")
print(f"clock t^{alpha}: slope from {2*alpha:.1f} to {alpha:.1f}")
print(f"voltage power {power}: k = {k_power:.2e},"
      f" midpoint {x_mid/(k_power*lam):.0f} s")
print(f"  F at midpoint = {100*F_mid_power:.1f} %")
print(f"10 K hotter: k changes by factor"
      f" {acceleration(field, T+10)/k:.3f}")
print(f"tunnelling (barrier {barrier} eV, mass {mass_ratio}):"
      f" J about {J:.0f} A/cm^2")
print(f"  drop in {series_R:.0f} ohm = {1000*drop:.3f} mV,"
      f" lam lower by {100*rate_loss:.2f} %")
print("tests ok")
```

Printed output:

```
film 1.6 nm, cell 0.8 nm, area 0.1 um^2
field 10.0 MV/cm, voltage 1.60 V, T 398.0 K
dipole 1.3 e nm, field rise 0.4, lam 3.0e-10 1/s
columns N = 156250
field acceleration = 3.790 cm/MV
field after first defect = 14.0 MV/cm
k = 3.843e+06, r = 2/k = 5.205e-07
mu = 1.153e-03 1/s, 1/mu = 867.4 s
half-finished columns N*r = 0.0813
slope 3/2 at x = 2.1491, t = 1864 s
F at slope 3/2 = 9.78 %
asymptotes meet at t = 1735 s, slope there 1.523
x, t in s, F in %, slope:
   0.01       8.7  4.053e-04 1.9967
   0.10      86.7  3.933e-02 1.9672
   0.50     433.7  8.626e-01 1.8467
   1.00     867.4  2.947e+00 1.7183
   2.00    1734.9  8.820e+00 1.5232
   5.00    4337.2  2.781e+01 1.2395
  20.00   17349.0  7.867e+01 1.0526
63% time: x = 13.297, t = 11534 s = 3.20 h
slope at 63% time = 1.0813
1 ppm time = 4.305 s
1 ppm time by slope-1 line from 63% = 0.01153 s
ratio of the two = 373
largest relative error of reduced H = 9.98e-08
no acceleration: slope at 63% time = 1.9975
area 10 um^2: N*r = 8.13, slope at 63% = 1.835
field 6.0 MV/cm: k = 8.929e+03, N*r = 35.00
  slope at 63% time = 1.920
Monte Carlo N=200, k=1000: x, F simulated, F formula:
  0.3 0.0161 0.0162
  1.0 0.1338 0.1368
  2.0 0.3619 0.3650
  6.0 0.8632 0.8648
neglected effects:
as-grown density equal to model hazard at slope 3/2: 1.17e+08 1/cm^2
as-grown 1e+06 1/cm^2 dominates before 21.2 s
  F at the model's 1 ppm time becomes 5.95 ppm
field-rise spread 0.02: sd of ln(mu) = 0.758
  early hazard times 1.333, slope at old midpoint 1.427
  t(slope 1.2)/t(slope 1.8): 8.79 -> 18.21
nine accelerated cells: midpoint at 207 s
clock t^0.7: slope from 1.4 to 0.7
voltage power 40: k = 7.00e+05, midpoint 10233 s
  F at midpoint = 43.2 %
10 K hotter: k changes by factor 0.690
tunnelling (barrier 3.1 eV, mass 0.4): J about 216 A/cm^2
  drop in 1000 ohm = 0.216 mV, lam lower by 0.51 %
tests ok
```
